# Exact separation of the Hartree energy with multipole-matched compensation charges

Put the all-electron density of a silicon monoxide molecule on a uniform grid of step 0.10 Å and sum its electron repulsion. The result is wrong by about 27 200 eV. On the same grid, a smooth density with added compensation charges, together with radial integrals inside two small spheres, gives the complete electrostatic energy as −19007.9435 eV. Analytic integrals give −19007.9414 eV.

The first failure is one of resolution. A hydrogen-like silicon 1s shell has a decay length near 0.53 Å/14 ≈ 0.04 Å and a peak density $2Z^3/\pi\approx1750$ bohr$^{-3}$. The silicon nucleus sits on a grid node, whose cell has volume $(0.189)^3=0.0068$ bohr$^3$, so by this estimate the grid counts about 12 electrons there, although the shell holds two. The size and sign of the error depend on this placement: with the grid shifted by half a step along each axis, the error is about −1200 eV. The success of the second calculation needs a theorem, because electrostatics is long-ranged and quadratic: replacing a density inside a sphere normally changes its interaction with everything else.

## Setting and conventions

Atomic units are used in the algebra. Electrons count as positive charge and nuclei as negative; reversing all signs leaves the energy unchanged. Define

$$ (f|g)=\iint\frac{f(\mathbf r)g(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',\qquad E[f]=\tfrac12(f|f). $$

The form is symmetric, $(f|g)=(g|f)$. The complete charge is

$$ \rho=n-\sum_a Z_a\delta_a , $$

with $n$ the electron density and $\delta_a$ a point charge at nucleus $a$. Thus $E[\rho]$ contains electron–electron, electron–nucleus and nucleus–nucleus terms. The infinite self-energy of each point nucleus is left out. To do this consistently, give each nucleus a tiny spherical width. Its self-energy then appears once in $E[\rho]$ and once in the one-centre energy $E[\rho^a]$ defined below. Subtract it from both and let the width go to zero; the other terms have finite limits.

Around each nucleus draw a sphere of radius $R_a$. Choose a set $\Lambda$ of angular channels $(l,m)$ to be replaced inside it. In these channels $n$ has the part $n^a$, and a smooth function $\tilde n^a$ takes its place. Both are set to zero outside the sphere. The smooth density is

$$ \tilde n=n-\sum_a(n^a-\tilde n^a). $$

Channels outside $\Lambda$ remain in $\tilde n$. Add a compensation charge $c^a$, confined to sphere $a$ and to channels in $\Lambda$, and write

$$ \tilde\rho=\tilde n+\sum_a c^a,\quad \rho^a=n^a-Z_a\delta_a,\quad \tilde\rho^a=\tilde n^a+c^a,\quad \Delta^a=\rho^a-\tilde\rho^a. $$

Inserting these definitions gives $\tilde\rho+\sum_a\Delta^a=\tilde n+\sum_a(n^a-\tilde n^a)-\sum_aZ_a\delta_a=\rho$. The compensation charges cancel from the complete charge.

## Theorem

Assume that:

1. the spheres do not overlap;
2. every multipole moment of $\Delta^a$ about its own centre vanishes;
3. inside sphere $a$, $\tilde\rho$ and $\tilde\rho^a$ agree in every channel of $\Lambda$;
4. the system is finite.

Then

$$ E[\rho]=E[\tilde\rho]+\sum_a\left(E[\rho^a]-E[\tilde\rho^a]\right). $$

Assumption 3 is separate from assumption 2. For non-overlapping spheres the construction above satisfies it, because $\tilde n$ was built from $\tilde n^a$. In a calculation where $\tilde n$ comes from smooth wavefunctions and $\tilde n^a$ from a finite set of partial waves, it must be secured independently.

Assumption 2 is a finite list of conditions if $\Lambda$ is finite. A product of two spherical harmonics with angular momenta $l_1$ and $l_2$ contains no $l$ above $l_1+l_2$. Partial waves up to $l_{\max}$ therefore produce density channels up to $2l_{\max}$.

## Lemma 1: a charge without moments is invisible outside

Let $f$ vanish outside a sphere of radius $R$ and have moments

$$ q_{lm}=\int f(\mathbf r)\,r^lY_{lm}(\hat{\mathbf r})\,d^3r $$

with real spherical harmonics. Its potential is zero throughout $r>R$ if and only if all $q_{lm}$ vanish.

**Proof.** For $r>r'$ the Coulomb kernel has the expansion

$$ \frac1{|\mathbf r-\mathbf r'|}=\sum_{lm}\frac{4\pi}{2l+1}\frac{r'^l}{r^{l+1}}Y_{lm}(\hat{\mathbf r})Y_{lm}(\hat{\mathbf r}'). $$

Multiplying by $f(\mathbf r')$ and integrating gives

$$ v_f(\mathbf r)=\sum_{lm}\frac{4\pi}{2l+1}\frac{q_{lm}}{r^{l+1}}Y_{lm}(\hat{\mathbf r}),\qquad r>R. $$

If all moments vanish, so does this sum. Conversely, if the sum is zero on a sphere outside $R$, projection on each $Y_{lm}$ gives $q_{lm}=0$. ∎

To satisfy assumption 2, take functions $g_{lm}^a$ confined to the sphere, each with unit moment in its own channel, and set

$$ c^a=\sum_{lm\in\Lambda}Q^a_{lm}g^a_{lm},\qquad Q^a_{lm}=\int(n^a-\tilde n^a-Z_a\delta_a)\,r^lY_{lm}\,d^3r. $$

The moment of $\Delta^a$ is then $Q^a_{lm}-Q^a_{lm}=0$. The nucleus enters $l=0$ alone, since $r^l$ vanishes at the centre for $l>0$.

## Lemma 2: the remainder without assumptions 1 to 3

Denote the right side of the theorem by $E_{\rm split}$. For any charges with $\rho=\tilde\rho+\sum_a\Delta^a$ and $\rho^a=\tilde\rho^a+\Delta^a$,

$$ E[\rho]-E_{\rm split}=\sum_a(\tilde\rho-\tilde\rho^a|\Delta^a)+\sum_{a<b}(\Delta^a|\Delta^b). $$

**Proof.** Insert the first decomposition into the quadratic energy. The two equal cross terms cancel the factor one half:

$$ E[\rho]=E[\tilde\rho]+\sum_a(\tilde\rho|\Delta^a)+\tfrac12\sum_a(\Delta^a|\Delta^a)+\sum_{a<b}(\Delta^a|\Delta^b). $$

Do the same at one centre:

$$ E[\rho^a]-E[\tilde\rho^a]=E[\tilde\rho^a+\Delta^a]-E[\tilde\rho^a]=(\tilde\rho^a|\Delta^a)+\tfrac12(\Delta^a|\Delta^a). $$

Sum over $a$, add $E[\tilde\rho]$, and subtract the result from the first equation. The terms $\tfrac12(\Delta^a|\Delta^a)$ cancel, and the stated remainder is left. ∎

## Proof of the theorem

Let $v^a$ be the potential of $\Delta^a$. By assumption 2 and Lemma 1, $v^a=0$ outside sphere $a$.

For $a\ne b$, $(\Delta^a|\Delta^b)=\int v^a\Delta^b\,d^3r$. The charge $\Delta^b$ lies in sphere $b$, where $v^a=0$ by assumption 1. This term vanishes.

For the other term,

$$ (\tilde\rho-\tilde\rho^a|\Delta^a)=\int_{\text{sphere }a}v^a(\tilde\rho-\tilde\rho^a)\,d^3r. $$

The Coulomb kernel is rotationally invariant, so $v^a$ has the same angular channels as $\Delta^a$. In those channels $\tilde\rho-\tilde\rho^a$ is zero by assumption 3. Its other channels integrate to zero against $v^a$ by orthogonality. The entire remainder vanishes. ∎

**Remark on the shape.** The proof uses the moments of $g^a_{lm}$ and its confinement to the sphere, not its radial form. Changing the form moves energy between the smooth and one-centre terms, with their sum fixed.

**Limiting case.** Suppose no electron density is replaced, so $\tilde n^a=n^a$. The one moment to compensate is $-Z_a$, and $c^a=-Z_ag^a$, where $g^a$ is a spherical unit charge. The correction becomes

$$ E[n^a-Z_a\delta_a]-E[n^a-Z_ag^a]=-Z_a(n^a|\delta_a)+Z_a(n^a|g^a)-Z_a^2E[g^a]. $$

The point nucleus has been replaced by a smeared one. The first two terms repair its attraction to nearby electrons, and the third removes the self-energy of the smeared charge.

**Periodic cells.** The theorem extends to a neutral cell if interactions are defined by a periodic potential with one fixed average. The sum of the confined potentials $v^a$ and their lattice copies solves the periodic Poisson equation for the differences $\Delta^a$. Any other periodic solution differs by a constant. That constant does no work on the neutral charges $\tilde\rho$ and $\Delta^b$, so the proof carries over. In a charged cell it does work on the net charge of $\tilde\rho$, and its convention must be treated separately.

## One-centre energies as radial integrals

SiO is symmetric about its axis, so each one-centre charge is a sum of terms $f_l(r)P_l(\cos\theta)$. From here on moments are defined with $P_l$:

$$ q_l=\int f\,r^lP_l\,d^3r=\frac{4\pi}{2l+1}\int_0^R f_l(r)r^{l+2}\,dr, $$

because $\int P_l^2\,d\Omega=4\pi/(2l+1)$. The outside potential becomes $\sum_lq_lP_l/r^{l+1}$.

The angular integral of the kernel gives one factor $4\pi/(2l+1)$, and the integral of $P_l^2$ gives another. Therefore

$$ E_l=\frac12\left(\frac{4\pi}{2l+1}\right)^2\int_0^R\!\!\int_0^R f_l(r)f_l(s)\,r^2s^2\frac{r_<^l}{r_>^{l+1}}\,ds\,dr. $$

The regions $s<r$ and $s>r$ contribute equally. Keeping the first and doubling it gives

$$ E_l=\left(\frac{4\pi}{2l+1}\right)^2\int_0^R f_l(r)r^{1-l}M_l(r)\,dr,\qquad M_l(r)=\int_0^r f_l(s)s^{l+2}\,ds. $$

Different $l$ do not mix. The true one-centre energy also contains the nuclear attraction $-4\pi Z\int_0^Rn_0(r)r\,dr$.

A uniform ball of charge $Q$ checks the factors. With $f_0=3Q/(4\pi R^3)$ and $M_0=f_0r^3/3$, the formula gives $16\pi^2f_0^2R^5/15=3Q^2/(5R)$, the familiar result.

## The SiO example

The bond length is set to 1.51 Å, and the density is computed by restricted Hartree–Fock theory in the def2-SVP basis. The sphere radii are 0.80 Å for Si and 0.60 Å for O. Their sum, 1.40 Å, is less than the bond length. Channels $l=0$ to 4 are replaced by

$$ \tilde n_l(r)=r^l(a_l+b_lr^2+c_lr^4+d_lr^6), $$

with coefficients matching the value and first three radial derivatives of $n_l$ at the sphere. The compensation functions are proportional to $r^l(1-r^2/R^2)^4P_l$.

The true and smooth densities contain 10.6530 and 1.6008 electrons in the silicon sphere. Its compensation charge is therefore

$$ 10.6530-1.6008-14=-4.9478. $$

For oxygen, $5.3796-3.3763-8=-5.9967$, which agrees with the printed moment to rounding. At 1.5 radii from the centre, the uncompensated differences produce potentials of −59.4 eV for Si and −95.9 eV for O. The monopole alone explains the silicon value: $-4.948\times14.40/1.20=-59.4$ eV, where 14.40 eV Å is the Coulomb constant times the squared elementary charge. With compensation, direct integration gives zero to rounding error at the same points.

The one-centre corrections, true minus smooth, are

$$ \text{Si: }-15091.2115-246.9231=-15338.1346\ \text{eV}, $$

and −4067.5623 eV for O. The smooth grid term is 397.7533 eV. Their sum is −19007.9435 eV, or −698.52904 hartree. It differs from the analytic reference by −0.0021 eV, about one part in $10^7$ of the total. These digits compare two evaluations of one fixed density and are not converged properties of SiO: in the def2-TZVP basis the electrostatic energy is 12.1 eV lower, and the silicon sphere holds 10.6685 true and 1.5908 smooth electrons.

This difference belongs to the grid, since the theorem concerns continuous integrals. With the spheres and density held fixed, it is −0.063, −0.018 and −0.002 eV at steps of 0.20, 0.15 and 0.10 Å. Changing the exponent 4 in the compensation shape to 6 makes that charge more compact. The smooth term then moves by 163.3 eV, but the sum moves by 0.0024 eV, again of the size of the grid error.

## What happens when an assumption fails

### Missing multipoles

Suppose compensation stops at $l=L$, while assumptions 1 and 3 still hold. Each $\Delta^a$ keeps its moments with $l>L$. The first part of the remainder is their energy in the field of the outside smooth charge:

$$ \sum_a\sum_{l>L}q_l^a\int_{r_a>R_a}\tilde\rho\,\frac{P_l(\cos\theta_a)}{r_a^{l+1}}\,d^3r. $$

The second part is the interaction between leftover moments. Put Si at height zero and O at height $d$. On the axis at height $d+t$, a silicon moment gives

$$ \frac{q_l^{\rm Si}}{(d+t)^{l+1}}=q_l^{\rm Si}\sum_m(-1)^m\binom{l+m}{m}\frac{t^m}{d^{l+m+1}}. $$

Near O this potential is regular, axially symmetric and satisfies Laplace's equation. Its axis values determine it, with $t^m$ becoming $r^mP_m(\cos\theta)$ about O. Integration against $\Delta^{\rm O}$ gives

$$ (\Delta^{\rm Si}|\Delta^{\rm O})=\sum_{l,m>L}(-1)^m\binom{l+m}{m}\frac{q_l^{\rm Si}q_m^{\rm O}}{d^{l+m+1}}. $$

For two dipoles this is $-2p_1p_2/d^3$, as it should be for dipoles along their common axis.

In SiO the errors $E[\rho]-E_{\rm split}$ for $L=0,1,2,3$ are 0.0256, −0.0116, 0.0002 and 0.00003 eV. They are measured as matched minus truncated split energies on one grid, so that most of the grid error cancels, and they agree with the formula within 0.00001 eV. The errors have both signs. Adding dipole compensation changes the split energy by $0.0256+0.0116=0.0372$ eV, so the $L=0$ result profits from a partial cancellation against higher moments.

These small values belong to this smooth density and basis; in def2-TZVP the four errors are 0.0253, −0.0111, 0.00035 and 0.00003 eV, and the largest dipole is 0.0040 e Å. Return to def2-SVP and its smooth density. The largest dipole it leaves to be compensated is 0.0039 e Å. Adding moments of 0.1, 0.03, 0.009 and 0.0027 e bohr$^l$ for $l=1$ to 4 to the smooth density in both spheres changes the errors to −0.370 eV for $L=0$ and 0.060 eV for $L=1$. Here the matched and truncated calculations both use the more compact compensation shape. The true density has not changed.

Sharp added moments also change the grid error. With all four added moments equal to 0.1 e bohr$^l$ and the original shape, the formula gives −0.196 eV for $L=0$. The grid result deviates from it by −0.021 eV at 0.15 Å and by −0.007 eV at 0.10 Å. Each deviation is the difference between the grid errors of the matched calculation, which has no added moments, and the truncated one.

### An incomplete one-centre density

Let the smooth density contain an additional charge $\delta$ that the one-centre expansion does not represent. The complete charge becomes $\rho+\delta$, while $\Delta^a$ stays fixed and has no moments. Lemma 2 gives

$$ E[\rho+\delta]-E_{\rm split}=\sum_a(\delta|\Delta^a)=\sum_a\int v^a\delta\,d^3r. $$

The error is linear in the missing charge, and multipole matching does not remove it. Place 0.01 electron in a Gaussian at the oxygen nucleus, with exponent 28.57 Å$^{-2}$ and hence a length of about 0.19 Å. The formula gives −2.243 eV and the grid calculation −2.240 eV. Their difference, 0.002 eV, is the grid error already present without the added charge.

This is a severe location, because $v^{\rm O}$ contains the bare nuclear attraction there. The potential falls continuously to zero at the sphere surface, so the same charge close to that surface would cost much less. The energy therefore depends on where an expansion fails as well as on how much charge it misses.

### Overlapping spheres

Keep all moments matched, but let two spheres overlap without either reaching the other nucleus. Take $\rho^a$ to be the part of the complete charge in the replaced channels about $a$. Inside sphere $a$, $\tilde\rho=\rho-\Delta^a-\Delta^b$, whereas $\tilde\rho^a=\rho^a-\Delta^a$. In the channels seen by $v^a$, their difference is $-\Delta^b$. The two one-centre terms of Lemma 2 give $-2(\Delta^a|\Delta^b)$, and the pair term adds one back:

$$ E[\rho]-E_{\rm split}=-(\Delta^a|\Delta^b). $$

Radii of 1.10 and 0.90 Å overlap by 0.49 Å along the bond. The split energy then lies 0.0017 eV below the reference, against 0.0016 eV from the formula. An effect this small does not test the formula by itself, because the grid error of the main comparison is 0.002 eV. For radii of 1.20 and 1.00 Å, with an overlap of 0.69 Å, both values are 0.029 eV to within 0.001 eV. The errors are small chiefly because the compensation charges fade smoothly at the surface, which keeps both factors in the overlap integral weak near the edges. With a compensation shape that does not fade (exponent 0 in place of 4), the formula gives about 2.0 and 3.8 eV for the two pairs of radii. Matching more derivatives of the density does not by itself guarantee a smaller error: for the larger radii, matching one derivative gives 0.005 eV and matching three gives 0.029 eV. This is a result for these shapes and radii, not a general permission to overlap.

## Relation to calculations on silica

A silicon–oxygen bond in silica is roughly 1.6 Å long, so the molecular bond of 1.51 Å is somewhat short, and silicon has one oxygen neighbour in the molecule, against four in quartz and amorphous silica. It tests the electrostatic separation at a strongly varying density; it does not predict an oxide property. The reference density also has limits of its own. Replacing it by a PBE density in the same basis raises the electrostatic energy by 3.3 eV, but this basis is too small to settle even the sign of that difference: it is −2.1 eV in def2-TZVP and −8.4 eV in uncontracted def2-SVP. A scalar-relativistic treatment in the same basis shifts the Hartree–Fock total energy by −16.2 eV. That shift is limited by the non-relativistic contraction of the basis; uncontracting it gives −17.6 eV. Neither number measures an error in a bond or defect energy, because the cancellation between two structures was not calculated. In a projector augmented-wave calculation of an oxide, the third assumption needs its own check: a finite partial-wave set can leave $\tilde n$ and $\tilde n^a$ unequal. The oxygen example illustrates that failure: about 2 eV of electrostatic energy for 0.01 electron missing in a Gaussian of length 0.19 Å at the nucleus. The value depends strongly on where the missing charge lies, and it is not an estimate of the error in the total energy, which has other terms as well. For a charged defect, the cell's net charge also requires the separate treatment noted above. The numerical output below lists the values for the main def2-SVP settings.

## Computed results

```
SiO, RHF/def2-SVP; electrons count as positive charge
bond length 1.51 A; sphere radii Si 0.80 A, O 0.60 A
Si: electrons in sphere, true 10.6530, smooth 1.6008
Si: compensation moments l=0..4 (e A^l): -4.94787 0.00132 -0.00071 -0.00008 -0.00001
Si: potential at 1.5 radii, uncompensated -59.365 eV, compensated 2.4e-14 eV
Si: one-centre energy, true -15091.2115 eV, smooth 246.9231 eV
Si: one-centre correction -15338.1346 eV
O: electrons in sphere, true 5.3796, smooth 3.3763
O: compensation moments l=0..4 (e A^l): -5.99678 0.00385 0.00119 0.00000 -0.00000
O: potential at 1.5 radii, uncompensated -95.893 eV, compensated 0.0e+00 eV
O: one-centre energy, true -3775.6484 eV, smooth 291.9138 eV
O: one-centre correction -4067.5623 eV
smooth grid term 397.7533 eV
sum of the split -19007.9435 eV = -698.529041 hartree
analytic reference -19007.9414 eV = -698.528962 hartree
split minus reference, grid step 0.20 A: -0.062852 eV
split minus reference, grid step 0.15 A: -0.018186 eV
split minus reference, grid step 0.10 A: -0.002138 eV
raw density on 0.10 A grid, repulsion error 27206.8452 eV
narrower compensation shape: smooth term moves by 163.3173 eV, sum by 0.002373 eV
matched split minus truncated split, and remainder formula:
  compensation up to l=0: 0.025648 eV, 0.025651 eV
  compensation up to l=1: -0.011611 eV, -0.011612 eV
  compensation up to l=2: 0.000240 eV, 0.000241 eV
  compensation up to l=3: 0.000030 eV, 0.000030 eV
same, smooth density given extra moments l=1..4 of 0.1000 0.0300 0.0090 0.0027 e bohr^l:
  compensation up to l=0: -0.36975 eV, -0.36976 eV
  compensation up to l=1: 0.06007 eV, 0.06005 eV
extra moments all 0.1 e bohr^l, compensation up to l=0: formula -0.19556 eV
  deviation from formula, grid step 0.15 A: -0.02130 eV
  deviation from formula, grid step 0.10 A: -0.00664 eV
one-centre expansion on O misses 0.01 electron (Gaussian, exponent 28.57 A^-2):
  reference minus split -2.24043 eV, remainder formula -2.24254 eV
radii 1.10 and 0.90 A (overlap 0.49 A): split minus reference -0.00167 eV, formula -0.00158 eV
radii 1.20 and 1.00 A (overlap 0.69 A): split minus reference -0.02952 eV, formula -0.02945 eV
electrostatic energy, PBE density minus RHF density: 3.307 eV
scalar-relativistic (X2C) shift of the RHF total energy: -16.17 eV
```
